# Lifetime of a Sacrificial Barrier Consumed Parabolically from Both Faces: a program that tests the result

```python
"""
Lifetime of a sacrificial metal film consumed from both faces.
Result under test: lifetime = d**2 / (sqrt(K1) + sqrt(K2))**2
  d    initial film thickness (nm)
  K_i  (film thickness consumed at face i)**2 / time (nm^2/s)
  G_i  (compound thickness at face i)**2 / time (nm^2/s)
  S    composition range of the mobile atom / its content in the compound
The independent check solves diffusion in growing compound layers and counts
film atoms until none remain. It takes the outer atoms (Si, Al) as the mobile
ones. If film atoms move instead, the correction for S shortens the lifetime. Example: cobalt between silicon and aluminium.
Material inputs are rough; kinetic inputs are assumed round values.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import erf


def lifetime_formula(thickness, consumption):
    return thickness**2 / np.sum(np.sqrt(consumption))**2


def simulate_lifetime(thickness, growth, compound_volume, film_volume,
                      composition_range, intervals=40):
    """Moving-boundary diffusion on scaled grids, one compound per face."""
    growth = np.asarray(growth, dtype=float)
    compound_volume = np.asarray(compound_volume, dtype=float)
    faces = len(growth)
    diffusivity = growth / (2 * composition_range)
    step = 1 / intervals
    position = np.linspace(0, 1, intervals + 1)
    inner = position[1:-1]

    def rates(time, flat_state):
        state = flat_state.reshape(faces, intervals)
        change = np.empty_like(state)
        for face in range(faces):
            layer = np.exp(state[face, 0])
            excess = np.concatenate(([1.0], state[face, 1:], [0.0]))
            slope = (4 * excess[-2] - excess[-3]) / (2 * step)
            scaled = diffusivity[face] / layer**2
            front = composition_range * slope * scaled
            curvature = (excess[2:] - 2 * excess[1:-1] + excess[:-2]) / step**2
            gradient = (excess[2:] - excess[:-2]) / (2 * step)
            change[face, 0] = front
            change[face, 1:] = scaled * curvature + inner * front * gradient
        return change.ravel()

    def film_atoms_left(time, flat_state):
        layers = np.exp(flat_state.reshape(faces, intervals)[:, 0])
        return thickness / film_volume - np.sum(layers / compound_volume)

    film_atoms_left.terminal = True
    film_atoms_left.direction = -1
    start = np.empty((faces, intervals))
    start[:, 0] = np.log(0.01)
    start[:, 1:] = 1 - inner
    solution = solve_ivp(rates, (0, 1e6), start.ravel(), method="BDF",
                         events=film_atoms_left, rtol=1e-7, atol=1e-9)
    assert solution.success and len(solution.t_events[0]) == 1
    return solution.t_events[0][0]


def range_correction(composition_range):
    """Moving-boundary time / steady-profile time, exact for constant diffusivity."""
    root = brentq(lambda x: np.sqrt(np.pi) * x * np.exp(x**2) * erf(x)
                  - composition_range, 1e-6, 2, xtol=1e-14)
    return composition_range / (2 * root**2)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Example inputs; index 0 is the silicon face, index 1 the aluminium face.
thickness = 50.0                           # nm
celsius = 400.0
temperature = constants.convert_temperature(celsius, "Celsius", "Kelvin")
film_volume = 0.011                        # nm^3 per Co atom in cobalt
compound_volume = np.array([0.016, 0.083])  # nm^3 per Co atom in compound
growth = np.array([3.0, 20.0])             # nm^2/s
activation = np.array([1.5, 1.8])          # eV
composition_range = 0.02

ratio = film_volume / compound_volume
consumption = ratio**2 * growth
lifetime = lifetime_formula(thickness, consumption)
consumed = np.sqrt(consumption * lifetime)
layers = np.sqrt(growth * lifetime)
added_constants = thickness**2 / np.sum(consumption)
single_lifetimes = thickness**2 / consumption

# Full diffusion calculation against the lifetime formula.
simulated = simulate_lifetime(thickness, growth, compound_volume,
                              film_volume, composition_range)
correction = range_correction(composition_range)
assert abs(simulated / lifetime - 1) < 0.01       # neglected range is 2 %
assert abs(simulated / (lifetime * correction) - 1) < 1e-3
assert abs(correction - 1 - composition_range / 3) < composition_range**2
assert added_constants / simulated > 1.3

# A wide composition range must expose the steady-profile error.
wide_range = 0.2
wide_simulated = simulate_lifetime(thickness, growth, compound_volume,
                                   film_volume, wide_range)
wide_correction = range_correction(wide_range)
assert abs(wide_simulated / (lifetime * wide_correction) - 1) < 2e-3
assert wide_simulated / lifetime > 1.04

# Thickness scaling and combination of separately simulated faces.
half_simulated = simulate_lifetime(thickness / 2, growth, compound_volume,
                                   film_volume, composition_range)
assert abs(simulated / half_simulated - 4) < 0.01
single_simulated = np.array([
    simulate_lifetime(thickness, growth[i:i + 1], compound_volume[i:i + 1],
                      film_volume, composition_range) for i in range(2)])
combined = 1 / np.sum(1 / np.sqrt(single_simulated))**2
assert abs(combined / simulated - 1) < 1e-3

# Activated rates: numerical temperature derivative against weighted energy.
boltzmann = constants.k / constants.e      # eV/K


def lifetime_at(kelvin):
    exponent = -activation / boltzmann * (1 / kelvin - 1 / temperature)
    return lifetime_formula(thickness, consumption * np.exp(exponent))


weights = np.sqrt(consumption) / np.sum(np.sqrt(consumption))
apparent_energy = np.sum(weights * activation)
low, high = temperature - 0.1, temperature + 0.1
numerical_energy = (np.log(lifetime_at(low) / lifetime_at(high))
                    / (1 / (boltzmann * low) - 1 / (boltzmann * high)))
assert abs(numerical_energy - apparent_energy) < 1e-4
hotter_lifetime = lifetime_at(temperature + 10)
use_celsius = 100.0
use_kelvin = constants.convert_temperature(use_celsius, "Celsius", "Kelvin")
use_years = lifetime_at(use_kelvin) / constants.Julian_year

# Interface reaction in series with diffusion.
interface_speed = 0.5                      # nm/s of film at each face
offset = consumption / (2 * interface_speed)


def mixed_consumption(time):
    return np.sqrt(offset**2 + consumption * time) - offset


mixed_lifetime = brentq(lambda t: np.sum(mixed_consumption(t)) - thickness,
                        lifetime, 10 * lifetime)


def mixed_exhaustion(time, depth):
    return thickness - np.sum(depth)


mixed_exhaustion.terminal = True
mixed_solution = solve_ivp(
    lambda t, depth: 1 / (2 * depth / consumption + 1 / interface_speed),
    (0, 10 * lifetime), [0.0, 0.0], events=mixed_exhaustion,
    method="DOP853", rtol=1e-9, atol=1e-10)
assert len(mixed_solution.t_events[0]) == 1
assert abs(mixed_solution.t_events[0][0] / mixed_lifetime - 1) < 1e-5

# Grain-boundary leakage with the path held at the initial 50 nm. The real path
# shrinks as the film is consumed, so this underestimates the leak.
boundary_diffusivity = 1000.0              # nm^2/s
boundary_width = 0.5                       # nm
grain_size = 50.0                          # nm
boundary_fraction = 0.01                   # foreign atoms per boundary site
area_fraction = 1 - (1 - boundary_width / grain_size)**2
time_lag = thickness**2 / (6 * boundary_diffusivity)
leaked = (area_fraction * boundary_fraction * boundary_diffusivity
          * (lifetime - time_lag) / thickness)

# Integrated missing exit flux from a discretized, initially empty boundary.
cells = 200
spacing = thickness / cells
matrix = (np.diag(-2 * np.ones(cells - 1))
          + np.diag(np.ones(cells - 2), 1)
          + np.diag(np.ones(cells - 2), -1))
matrix *= boundary_diffusivity / spacing**2
steady_profile = 1 - np.arange(1, cells) / cells
missing_integral = np.linalg.solve(-matrix, steady_profile)
numerical_lag = missing_integral[-1] / spacing * thickness
assert abs(numerical_lag / time_lag - 1) < 1e-3

# Outer material required by Co2Si and Al9Co2.
outer_volume = np.array([0.020, 0.017])    # nm^3 per Si or Al atom
outer_per_cobalt = np.array([1 / 2, 9 / 2])
outer_consumed = consumed * outer_per_cobalt * outer_volume / film_volume
thin_fraction = 0.8
thin_lifetime = lifetime_formula(thin_fraction * thickness, consumption)

print("Inputs (rough or assumed)")
show("Cobalt thickness", thickness, "nm")
show("Temperature", celsius, "deg C")
show("Volume per Co, metal", film_volume, "nm^3")
for i, name in enumerate(("Co2Si", "Al9Co2")):
    show(name + " volume per Co", compound_volume[i], "nm^3")
    show(name + " growth constant G", growth[i], "nm^2/s")
    show(name + " activation energy", activation[i], "eV")
show("Volume per Si atom", outer_volume[0], "nm^3")
show("Volume per Al atom", outer_volume[1], "nm^3")
print("Consumption and lifetime")
for i, name in enumerate(("Si face", "Al face")):
    show(name + " Co/compound thickness", ratio[i])
    show(name + " K", consumption[i], "nm^2/s")
    show(name + " root K", np.sqrt(consumption[i]), "nm/s^0.5")
    show(name + " lifetime if alone", single_lifetimes[i], "s")
    show(name + " Co consumed", consumed[i], "nm")
    show(name + " final compound", layers[i], "nm")
    show(name + " outer solid used", outer_consumed[i], "nm")
show("Lifetime, formula", lifetime, "s")
show("Lifetime, formula", lifetime / constants.minute, "min")
show("Lifetime, diffusion simulation", simulated, "s")
show("Wrong lifetime from K1+K2", added_constants, "s")
show("Half-film time, simulation", half_simulated, "s")
print("Neglected effects (rough or assumed inputs)")
show("Composition range S", composition_range)
show("Lifetime factor from S", correction, digits=5)
show("Wide test range S", wide_range)
show("Lifetime factor, wide range", wide_correction, digits=5)
show("Interface speed limit", interface_speed, "nm/s")
show("Lifetime with interface limit", mixed_lifetime, "s")
show("Local thickness fraction", thin_fraction)
show("Lifetime at broad thin spot", thin_lifetime, "s")
show("Apparent activation energy", apparent_energy, "eV")
show("Lifetime 10 K hotter", hotter_lifetime, "s")
show("Extrapolated life at 100 deg C", use_years, "years", 2)
show("Grain-boundary diffusivity", boundary_diffusivity, "nm^2/s")
show("Grain-boundary width", boundary_width, "nm")
show("Grain size", grain_size, "nm")
show("Foreign fraction in boundary", boundary_fraction)
show("Boundary area fraction", area_fraction)
show("Grain-boundary time lag", time_lag, "s")
show("Leaked equivalent thickness, film not thinning", leaked, "nm", 2)
print("tests ok")
```

Output:

```
Inputs (rough or assumed)
Cobalt thickness: 50 nm
Temperature: 400 deg C
Volume per Co, metal: 0.011 nm^3
Co2Si volume per Co: 0.016 nm^3
Co2Si growth constant G: 3 nm^2/s
Co2Si activation energy: 1.5 eV
Al9Co2 volume per Co: 0.083 nm^3
Al9Co2 growth constant G: 20 nm^2/s
Al9Co2 activation energy: 1.8 eV
Volume per Si atom: 0.02 nm^3
Volume per Al atom: 0.017 nm^3
Consumption and lifetime
Si face Co/compound thickness: 0.6875
Si face K: 1.418 nm^2/s
Si face root K: 1.191 nm/s^0.5
Si face lifetime if alone: 1763 s
Si face Co consumed: 33.38 nm
Si face final compound: 48.56 nm
Si face outer solid used: 30.35 nm
Al face Co/compound thickness: 0.1325
Al face K: 0.3513 nm^2/s
Al face root K: 0.5927 nm/s^0.5
Al face lifetime if alone: 7117 s
Al face Co consumed: 16.62 nm
Al face final compound: 125.4 nm
Al face outer solid used: 115.6 nm
Lifetime, formula: 786 s
Lifetime, formula: 13.1 min
Lifetime, diffusion simulation: 791.2 s
Wrong lifetime from K1+K2: 1413 s
Half-film time, simulation: 197.8 s
Neglected effects (rough or assumed inputs)
Composition range S: 0.02
Lifetime factor from S: 1.0066
Wide test range S: 0.2
Lifetime factor, wide range: 1.065
Interface speed limit: 0.5 nm/s
Lifetime with interface limit: 841.5 s
Local thickness fraction: 0.8
Lifetime at broad thin spot: 503 s
Apparent activation energy: 1.6 eV
Lifetime 10 K hotter: 524.7 s
Extrapolated life at 100 deg C: 5.3e+04 years
Grain-boundary diffusivity: 1000 nm^2/s
Grain-boundary width: 0.5 nm
Grain size: 50 nm
Foreign fraction in boundary: 0.01
Boundary area fraction: 0.0199
Grain-boundary time lag: 0.4167 s
Leaked equivalent thickness, film not thinning: 3.1 nm
tests ok
```
